# Positive exchange bias after cooling in a strong magnetic field: a numerical check

```python
"""Positive exchange bias from antiferromagnetic interface coupling.

Result under test: a film of areal moment m_F on antiferromagnetic grains has
    B_E = (|J|/m_F) tanh[L_f A (m B_c - |J|)/(k T_f)],
with sign change at B_c = |J|/m. B_c: cooling field; B_E: loop centre;
J: interface exchange per area (negative = antiferromagnetic); m: net areal
moment of a grain; A: grain area; L_f: reduced order at freezing; T_f: freezing
temperature. The order direction sigma is +1 along the cooling field.
The material parameters are round, rough model values.
"""
import itertools
import numpy as np
from scipy.constants import k as kB, e as qe, physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

muB = physical_constants["Bohr magneton"][0]

# ---- Exact enumeration of a small Ising antiferromagnet and a free film block
def make_cluster(missing):
    sites = [(r, c) for r in range(3) for c in range(5) if (r, c) not in missing]
    spins = np.array(list(itertools.product((-1, 1), repeat=len(sites))), dtype=float)
    bond_sum = np.zeros(len(spins))
    for a, (r, c) in enumerate(sites):
        for neighbour in ((r + 1, c), (r, c + 1)):
            if neighbour in sites:
                bond_sum += spins[:, a] * spins[:, sites.index(neighbour)]
    stagger = np.array([(-1) ** (r + c) for r, c in sites])
    top = np.array([r == 0 for r, c in sites])
    return (bond_sum, spins[:, top].sum(axis=1), spins.sum(axis=1),
            spins @ stagger / len(sites), stagger[top].sum(), stagger.sum())

def cluster_order(cluster, field, coupling, film_moment=200.0, temperature=0.5):
    bond_sum, top_sum, total, order, _, _ = cluster
    energies = np.array([10 * bond_sum - coupling * s * top_sum
                         - field * (total + film_moment * s) for s in (-1, 1)])
    weights = np.exp(-(energies - energies.min()) / temperature)
    return float((weights * order).sum() / weights.sum())

cluster_thresholds = []
for missing in ((), ((2, 1),)):
    cluster = make_cluster(missing)
    net_top, net_total = cluster[4], cluster[5]
    for field in (0.1, 0.3, 0.45, 0.7, 1.1, 1.5):
        for coupling in (-1.0, 1.0):
            predicted = np.tanh((net_total * field + coupling * net_top) / 0.5)
            assert abs(cluster_order(cluster, field, coupling) - predicted) < 1e-3
    threshold = brentq(lambda b: cluster_order(cluster, b, -1.0), 0.1, 2.0)
    assert abs(threshold - net_top / net_total) < 1e-3
    cluster_thresholds.append(threshold)
# A film lighter than the grain moment turns itself, leaving the grain along B.
assert all(cluster_order(cluster, b, -1.0, film_moment=0.5) > 0
           for b in (0.1, 0.3, 0.6, 1.0))

# ---- Parameters of the worked example, in SI units
film_magnetization, film_thickness = 1.7e6, 10e-9
film_moment = film_magnetization * film_thickness
J = -0.30e-3
moment = 15 * muB / 1e-18
interface_moment = 5 * muB / 1e-18
area, af_thickness = 100e-18, 6e-9
anisotropy, ordering_T = 5e5, 80.0
attempt_rate, cooling_rate = 1e9, 0.05
sublattice_M, exchange_field = 6e5, 50.0
stiffness = 2e-12
barrier_full = anisotropy * area * af_thickness
threshold_field = -J / moment
flop_field = np.sqrt(2 * exchange_field * anisotropy / sublattice_M)
assert film_moment > moment

def barriers(even_barrier, odd_energy):
    """Barriers for leaving sigma=-1 and sigma=+1."""
    h = np.abs(odd_energy) / (2 * even_barrier)
    low = even_barrier * np.clip(1 - h, 0, None) ** 2
    high = low + 2 * np.abs(odd_energy)
    return np.where(odd_energy > 0, low, high), np.where(odd_energy > 0, high, low)

angles = np.linspace(0, np.pi, 20001)
for odd in (-2.6, -0.7, 0.4, 1.5, 2.5):
    landscape = np.sin(angles) ** 2 - odd * np.cos(angles)
    from_minus, from_plus = barriers(1.0, odd)
    assert abs(landscape.max() - landscape[-1] - from_minus) < 1e-6
    assert abs(landscape.max() - landscape[0] - from_plus) < 1e-6

# ---- Cooling: mean-field order L = tanh(L T_N/T), used parametrically
order_grid = np.arange(0.02, 0.70, 5e-5)
temperature = ordering_T * order_grid / np.arctanh(order_grid)
time_steps = -np.diff(temperature) / cooling_rate

def cool(fields, coupling=J, net_moment=moment, late_field=None,
         switch_T=0.0, canting=False):
    fields = np.atleast_1d(np.asarray(fields, dtype=float))
    history = np.repeat(fields[None, :], len(temperature), axis=0)
    if late_field is not None:
        history[temperature < switch_T, :] = late_field
    L = order_grid[:, None]
    odd = L * area * (net_moment * history + coupling)
    even = barrier_full * L ** 2 * np.ones_like(history)
    if canting:
        even = even * (1 - (history / flop_field) ** 2)
    from_minus, from_plus = barriers(even, odd)
    thermal = kB * temperature[:, None]
    up = attempt_rate * np.exp(-from_minus / thermal)
    down = attempt_rate * np.exp(-from_plus / thermal)
    equilibrium = (up - down) / (up + down)
    memory = np.exp(-(up + down)[1:] * time_steps[:, None])
    sigma = equilibrium[0].copy()
    for target, kept in zip(equilibrium[1:], memory):
        sigma = target + (sigma - target) * kept
    return sigma

rate_balanced = 2 * attempt_rate * np.exp(
    -barrier_full * order_grid ** 2 / (kB * temperature))
remaining_events = np.cumsum((rate_balanced[1:] * time_steps)[::-1])[::-1]
freeze_index = int(np.argmax(remaining_events < 1))
freeze_T, freeze_L = temperature[freeze_index], order_grid[freeze_index]

def frozen_formula(field, coupling=J):
    return np.tanh(freeze_L * area * (moment * field + coupling) / (kB * freeze_T))

scan = np.linspace(0, 5, 51)
sigma_scan = cool(scan)
formula_error = np.max(np.abs(sigma_scan - frozen_formula(scan)))
assert formula_error < 0.03  # one freezing temperature replaces a narrow range

# ---- Removing one ingredient at a time
bias_ferro = -(-J) * cool(scan, coupling=-J) / film_moment
bias_no_moment = -J * cool(scan, net_moment=0.0) / film_moment
assert np.all(bias_ferro < 0) and np.all(bias_no_moment < 0)
above_T, below_T = freeze_T + 1.0, freeze_T - 5.0
assert above_T < ordering_T and below_T > temperature[-1]
weak, strong = 0.1, 5.0
history_sigma = {}
for first, last in ((strong, weak), (weak, strong)):
    for change_T in (above_T, below_T):
        value = cool(first, late_field=last, switch_T=change_T)[0]
        history_sigma[(first, last, change_T)] = value
        field_at_freezing = last if change_T == above_T else first
        assert value * (field_at_freezing - threshold_field) > 0
        assert abs(value) > 0.95

# ---- Trace film hysteresis by following the local energy minimum
film_anisotropy_mT = 10.0
def loop_edges(sigma):
    phi = np.linspace(0, np.pi, 361)
    cosine = np.cos(phi)
    fixed = (0.5 * film_anisotropy_mT * np.sin(phi) ** 2
             - 1e3 * J * sigma / film_moment * cosine)
    downward = np.arange(60, -60.01, -0.05)
    position, edges = 0, []
    for branch in (downward, downward[::-1]):
        start_sign = np.sign(cosine[position])
        edge = None
        for field in branch:
            energy = fixed - field * cosine
            while True:
                left, right = max(position - 1, 0), min(position + 1, len(phi) - 1)
                best = min((left, position, right), key=lambda i: energy[i])
                if energy[best] >= energy[position]:
                    break
                position = best
            if edge is None and cosine[position] * start_sign < 0:
                edge = field
        assert edge is not None
        edges.append(edge)
    return edges

sample_fields = np.array([0.1, 1.0, 2.0, 2.3, 3.0, 5.0])
sample_sigma = cool(sample_fields)
sample_edges = [loop_edges(s) for s in sample_sigma]
sample_bias = np.array([np.mean(edges) for edges in sample_edges])
assert np.max(np.abs(sample_bias + 1e3 * J * sample_sigma / film_moment)) < 0.06
assert sample_bias[0] < 0 < sample_bias[-1]

# ---- Canting: minimize the energy of two sublattices in a transverse field
canting_numeric = minimize_scalar(
    lambda a: sublattice_M * (-2 * strong * np.sin(a)
                              + exchange_field * (1 - np.cos(2 * a))),
    bounds=(0, 0.5), method="bounded", options={"xatol": 1e-10}).fun
canting_formula = -sublattice_M * strong ** 2 / (2 * exchange_field)
assert abs(canting_numeric / canting_formula - 1) < 1e-6
canting_fraction = -canting_numeric / anisotropy
assert abs(canting_fraction - (strong / flop_field) ** 2) < 1e-6
canting_change = np.max(np.abs(cool(scan, canting=True) - sigma_scan))
assert canting_change < 0.05

# ---- Twist through the grain thickness, by a discretized energy
cells = 300
dz = af_thickness / cells
stiff = np.diag(np.full(cells + 1, 2.0)) - np.eye(cells + 1, k=1) - np.eye(cells + 1, k=-1)
stiff[0, 0] = stiff[-1, -1] = 1
weight = np.full(cells + 1, dz)
weight[[0, -1]] /= 2
mass = np.diag(weight)
hard_modes = eigh(stiffness * stiff / dz - anisotropy * mass, mass, eigvals_only=True)
uniform_length = np.pi * np.sqrt(stiffness / anisotropy)
assert hard_modes[0] < 0 < hard_modes[1] and af_thickness < uniform_length
quadratic = stiffness * stiff / dz + anisotropy * mass
unit = np.zeros(cells + 1)
unit[0] = 1
twist_limit = 2 / np.linalg.solve(quadratic, unit)[0]
twist_formula = (2 * np.sqrt(stiffness * anisotropy)
                 * np.tanh(af_thickness / np.sqrt(stiffness / anisotropy)))
assert abs(twist_limit / twist_formula - 1) < 0.005
twist_ratio = -J / (freeze_L * twist_limit)
assert twist_ratio < 1

# ---- Thermal stability in the loop and a spread of interface coupling
measure_T, loop_field = 10.0, 0.06
worst_odd = area * (-J + moment * loop_field)
loop_barrier = float(barriers(barrier_full, worst_odd)[0])
assert loop_barrier / (kB * measure_T) > 100
relative_J = np.linspace(0.1, 1.9, 721)
probability = np.exp(-0.5 * ((relative_J - 1) / 0.3) ** 2)
probability /= probability.sum()
def spread_bias(field):
    return 1e3 * np.sum(probability * -J * relative_J
                        * frozen_formula(field, J * relative_J)) / film_moment
spread_threshold = brentq(spread_bias, 0.1, 5)

# ---- Numbers for the text
def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())

show("Cluster threshold, no vacancy", f"{cluster_thresholds[0]:.3f}", "model units")
show("Cluster threshold, inner vacancy", f"{cluster_thresholds[1]:.3f}", "model units")
show("Film magnetization", f"{film_magnetization/1e6:.2f}", "MA/m")
show("Film thickness", f"{film_thickness*1e9:.1f}", "nm")
show("Film areal moment m_F", f"{film_moment*1e3:.2f}", "mA")
show("Interface exchange J", f"{J*1e3:.2f}", "mJ/m2")
show("Grain net moment m", f"{moment*1e-18/muB:.1f}", "Bohr magnetons/nm2")
show("Grain net moment m", f"{moment*1e3:.4f}", "mA")
show("Grain area; thickness", f"{area*1e18:.0f} nm2; {af_thickness*1e9:.1f} nm")
show("Anisotropy K", f"{anisotropy/1e6:.2f}", "MJ/m3")
show("Ordering temperature", f"{ordering_T:.1f}", "K")
show("Attempt rate; cooling rate", f"{attempt_rate:.1e} 1/s; {cooling_rate:.3f} K/s")
show("Threshold cooling field", f"{threshold_field:.3f} T = {threshold_field*10:.2f} kOe")
show("Threshold with interface moment only", f"{-J/interface_moment:.2f}", "T")
show("Interface part of moment", f"{interface_moment*1e-18/muB:.1f}", "Bohr magnetons/nm2")
show("Full-order grain barrier", f"{barrier_full/qe:.3f}", "eV")
show("Freezing temperature", f"{freeze_T:.2f}", "K")
show("Reduced order at freezing", f"{freeze_L:.3f}")
show("Thermal energy at freezing", f"{1e3*kB*freeze_T/qe:.3f}", "meV")
show("Barrier/thermal energy at freezing", f"{barrier_full*freeze_L**2/(kB*freeze_T):.2f}")
show("Grain exchange energy at freezing", f"{-1e3*J*area*freeze_L/qe:.2f}", "meV")
for b in (weak, strong):
    show(f"Grain Zeeman energy at freezing, {b:.1f} T",
         f"{1e3*moment*b*area*freeze_L/qe:.2f}", "meV")
show("Thermal field width kT_f/(L_f A m)", f"{kB*freeze_T/(freeze_L*area*moment):.3f}", "T")
show("Largest formula error in mean sigma", f"{formula_error:.4f}")
show("Rigid-grain bias limit |J|/m_F", f"{-1e3*J/film_moment:.2f}", "mT")
for b, s, edges, centre in zip(sample_fields, sample_sigma, sample_edges, sample_bias):
    print(f"Cool {b:.1f} T: sigma {s:+.3f}; edges {edges[0]:+.2f}, "
          f"{edges[1]:+.2f} mT; bias {centre:+.2f} mT")
show("Ferromagnetic J: bias after 5 T", f"{1e3*bias_ferro[-1]:+.2f}", "mT")
show("No grain moment: bias after 5 T", f"{1e3*bias_no_moment[-1]:+.2f}", "mT")
for (first, last, change_T), s in history_sigma.items():
    print(f"Field {first:.1f} to {last:.1f} T at {change_T:.2f} K: "
          f"bias {-1e3*J*s/film_moment:+.2f} mT")
show("Sublattice magnetization", f"{sublattice_M/1e6:.2f}", "MA/m")
show("AF exchange field", f"{exchange_field:.1f}", "T")
show("Spin-flop field estimate", f"{flop_field:.2f}", "T")
show("Canting barrier reduction at 5 T, full order", f"{100*canting_fraction:.1f}", "%")
show("Largest canting change in sigma, 0-5 T", f"{canting_change:.4f}")
show("AF exchange stiffness", f"{stiffness*1e12:.1f}", "pJ/m")
show("Uniform-rotation thickness limit", f"{uniform_length*1e9:.2f}", "nm")
show("Interface pull/twist limit at freezing", f"{twist_ratio:.3f}")
show("Loop temperature; maximum field", f"{measure_T:.1f} K; {loop_field*1e3:.1f} mT")
show("Loop barrier/thermal energy", f"{loop_barrier/(kB*measure_T):.0f}")
show("Mean-bias zero with 30% J spread", f"{spread_threshold:.3f}", "T")
show("Mean bias with J spread after 5 T", f"{spread_bias(strong):+.2f}", "mT")
print("finished without a failed check")
```

Running it gives:

```
Cluster threshold, no vacancy: 1.000 model units
Cluster threshold, inner vacancy: 0.500 model units
Film magnetization: 1.70 MA/m
Film thickness: 10.0 nm
Film areal moment m_F: 17.00 mA
Interface exchange J: -0.30 mJ/m2
Grain net moment m: 15.0 Bohr magnetons/nm2
Grain net moment m: 0.1391 mA
Grain area; thickness: 100 nm2; 6.0 nm
Anisotropy K: 0.50 MJ/m3
Ordering temperature: 80.0 K
Attempt rate; cooling rate: 1.0e+09 1/s; 0.050 K/s
Threshold cooling field: 2.157 T = 21.57 kOe
Threshold with interface moment only: 6.47 T
Interface part of moment: 5.0 Bohr magnetons/nm2
Full-order grain barrier: 1.872 eV
Freezing temperature: 77.84 K
Reduced order at freezing: 0.281
Thermal energy at freezing: 6.708 meV
Barrier/thermal energy at freezing: 22.08
Grain exchange energy at freezing: 52.66 meV
Grain Zeeman energy at freezing, 0.1 T: 2.44 meV
Grain Zeeman energy at freezing, 5.0 T: 122.10 meV
Thermal field width kT_f/(L_f A m): 0.275 T
Largest formula error in mean sigma: 0.0093
Rigid-grain bias limit |J|/m_F: 17.65 mT
Cool 0.1 T: sigma -1.000; edges -27.65, -7.60 mT; bias -17.62 mT
Cool 1.0 T: sigma -1.000; edges -27.65, -7.60 mT; bias -17.62 mT
Cool 2.0 T: sigma -0.522; edges -19.25, +0.80 mT; bias -9.22 mT
Cool 2.3 T: sigma +0.486; edges -1.45, +18.60 mT; bias +8.58 mT
Cool 3.0 T: sigma +0.997; edges +7.55, +27.60 mT; bias +17.58 mT
Cool 5.0 T: sigma +1.000; edges +7.60, +27.65 mT; bias +17.63 mT
Ferromagnetic J: bias after 5 T: -17.65 mT
No grain moment: bias after 5 T: -17.65 mT
Field 5.0 to 0.1 T at 78.84 K: bias -17.65 mT
Field 5.0 to 0.1 T at 72.84 K: bias +17.65 mT
Field 0.1 to 5.0 T at 78.84 K: bias +17.65 mT
Field 0.1 to 5.0 T at 72.84 K: bias -17.65 mT
Sublattice magnetization: 0.60 MA/m
AF exchange field: 50.0 T
Spin-flop field estimate: 9.13 T
Canting barrier reduction at 5 T, full order: 30.0 %
Largest canting change in sigma, 0-5 T: 0.0170
AF exchange stiffness: 2.0 pJ/m
Uniform-rotation thickness limit: 6.28 nm
Interface pull/twist limit at freezing: 0.536
Loop temperature; maximum field: 10.0 K; 60.0 mT
Loop barrier/thermal energy: 1955
Mean-bias zero with 30% J spread: 2.344 T
Mean bias with J spread after 5 T: +17.65 mT
finished without a failed check
```
